Why an expanded 111 spacing does not prove rhombohedral hafnia

Let a, b and c be the edge vectors of the pseudo-cubic cell of hafnia, the cell with edges near 0.5 nm. In the polar orthorhombic phase, a is the long axis. The reciprocal vectors b₁, b₂, b₃ are defined without a factor 2π, so b₁·a = 1, b₁·b = 0, and so on. Their scalar products form the reciprocal metric G_ij = b_i·b_j. A plane with indices hkl has the reciprocal vector q = h b₁ + k b₂ + l b₃, its spacing is d = 1/|q|, and Q = 1/d². Braces, as in {111}, denote a family that would be equivalent in a cubic crystal.

The film has its (111) planes parallel to the surface, with unit normal n. The spacing of these planes is the out-of-plane spacing. The planes (−111), (1−11) and (11−1) lie about 71° from them and are called inclined. The in-plane strain e is negative in compression and is measured from the unstressed orthorhombic crystal.

**The belief and its appeal**

The belief is that a 111-oriented hafnia film with an expanded out-of-plane 111 spacing must be rhombohedral. There is a sound observation behind it. A rhombohedral cell has three equal edges and three equal angles α. If α is below 90°, the cell is a cube stretched along one body diagonal. The spacing along that diagonal is then larger than the three inclined ones, which are equal to each other. An unstressed orthorhombic cell has four equal {111} spacings. A measured pattern of one large and three equal smaller spacings therefore seems to exclude the orthorhombic phase.

The comparison is unfair, because it sets a distorted rhombohedral cell against an unstressed orthorhombic one. A film can be under stress. What has to be compared is the strained orthorhombic film.

**What four {111} spacings can tell**

For signs s₁, s₂, s₃ equal to ±1, the reciprocal vector is q = s₁b₁ + s₂b₂ + s₃b₃. Squaring it, and using s_i² = 1, gives

Q_s = T + 2(s₁s₂G₁₂ + s₁s₃G₁₃ + s₂s₃G₂₃), T = G₁₁ + G₂₂ + G₃₃.

Written out for the four planes:

Q(111) = T + 2(G₁₂ + G₁₃ + G₂₃)
Q(−111) = T + 2(−G₁₂ − G₁₃ + G₂₃)
Q(1−11) = T + 2(−G₁₂ + G₁₃ − G₂₃)
Q(11−1) = T + 2(G₁₂ − G₁₃ − G₂₃).

In the sum of all four, each off-diagonal element cancels, which leaves 4T. Adding the first two and subtracting the last two leaves 8G₂₃, and the other off-diagonal elements follow in the same way. Four spacings thus fix four quantities: T, G₁₂, G₁₃ and G₂₃. They say nothing about how T is divided among G₁₁, G₂₂ and G₃₃.

That division is where the orthorhombic distortion resides. With perpendicular axes, G₁₁ = 1/a², G₂₂ = 1/b², G₃₃ = 1/c², and the off-diagonal elements vanish. The {111} spacings are then equal however different the axes are. For the rough typical values a = 0.523 nm, b = 0.500 nm and c = 0.505 nm, all four are 0.29390 nm. A cube would give the same result.

**How the film responds to compression**

Let the film be compressed equally in all in-plane directions. The in-plane strain tensor is

E = e(I − nn),

where I is the unit tensor and nn has components n_i n_j. The free surface lets the film expand and shear out of plane, which is described by a vector g. A material vector x becomes Fx, with

F = I + E + gn,

where gn has components g_i n_j. For small strains the symmetric part is ε_kl = E_kl + (g_k n_l + n_k g_l)/2. The stress is σ_ij = C_ijkl ε_kl, with C the stiffness tensor. A free surface carries no traction, so σ_ij n_j = 0, with repeated indices summed. Since C_ijkl is unchanged when k and l are exchanged, the two terms with g contribute equally, and the condition becomes

Γ_ik g_k = −C_ijkl E_kl n_j, Γ_ik = C_ijkl n_j n_l.

These are three linear equations for g.

The cubic limit shows the sign. There n = (1,1,1)/√3. The diagonal elements of Γ are (C₁₁ + 2C₄₄)/3 and the others are (C₁₂ + C₄₄)/3, so that

Γn = [(C₁₁ + 2C₄₄) + 2(C₁₂ + C₄₄)] n/3 = (C₁₁ + 2C₁₂ + 4C₄₄) n/3.

The tensor E has diagonal elements 2e/3 and off-diagonal elements −e/3. The stress it causes has diagonal elements 2e(C₁₁ + 2C₁₂)/3 and off-diagonal elements −2eC₄₄/3. Acting on n, this stress gives

[2(C₁₁ + 2C₁₂)/3 − 4C₄₄/3] e n = (2/3)(C₁₁ + 2C₁₂ − 2C₄₄) e n.

Hence g is parallel to n, and the out-of-plane strain is

g·n = −2e (C₁₁ + 2C₁₂ − 2C₄₄)/(C₁₁ + 2C₁₂ + 4C₄₄).

If C₁₁ + 2C₁₂ exceeds 2C₄₄, compression expands the out-of-plane spacing and tension reduces it. The strained cubic lattice keeps its threefold axis along n, so it is metrically rhombohedral although its unstressed phase is cubic. Even a complete set of rhombohedral spacings would therefore not identify the unstressed phase.

**Why the inclined spacings stay together**

The product q·x counts lattice planes along x, and deformation does not change that count. The new reciprocal vector q′ therefore satisfies q′·Fx = q·x for every x, or Fᵀq′ = q. For the surface planes, En = 0 gives Fᵀn = (1 + g·n)n. Their spacing thus changes by the factor 1 + g·n, with no further approximation in the kinematics.

For an inclined plane with unit normal m, write F = I + H. To first order q′ = q − Hᵀq, so the length of q falls by the fraction m·Hm and the spacing grows by the same fraction:

δd/d = m·Em + (g·m)(n·m) = e[1 − (n·m)²] + (g·m)(n·m).

In a cubic crystal n·m = 1/3 for all three inclined planes, and g is parallel to n. Each then changes by 8e/9 + (g·n)/9. The orthorhombic crystal departs from this in two ways: the three values of n·m differ slightly, and g has a small component in the film plane.

Take e = −1.5% and the rough stiffnesses C₁₁, C₂₂, C₃₃ = 410, 410, 390 GPa; C₁₂, C₁₃, C₂₃ = 160, 120, 130 GPa; C₄₄, C₅₅, C₆₆ = 95, 100, 140 GPa. The normal is n = (0.5620, 0.5878, 0.5820), and the traction condition gives g = (0.5865, 0.6989, 0.8278)%. The expansion is

g·n = 0.330% + 0.411% + 0.482% = 1.22%.

The (−111) plane has m = (−0.5620, 0.5878, 0.5820). Thus n·m = 0.368 and g·m = 0.563%, and

δd/d ≈ −1.5%(1 − 0.136) + 0.563% × 0.368 = −1.09%.

The finite deformation gives −1.10%. For the other two inclined planes it gives −1.24% and −1.27%. The spacings are

d(111) = 0.2975 nm; d(−111), d(1−11), d(11−1) = 0.2907, 0.2902, 0.2902 nm.

The out-of-plane spacing exceeds the mean inclined one by 2.46%, while the inclined ones differ among themselves by 0.17%. To separate the two causes of that small spread, drop the in-plane part of g. The linear formula becomes −1.5% + 2.72%(n·m)², which runs from −1.13% to −1.24%, a range of 0.11%. The shear supplies the rest.

**The rhombohedral cell that fits**

A rhombohedral cell has a reciprocal metric with equal diagonal elements p and equal off-diagonal elements r. The four equations above reduce to

Q_out = 3p + 6r, Q_in = 3p − 2r.

Subtraction gives r = (Q_out − Q_in)/8. Adding three times the second equation to the first gives p = (Q_out + 3Q_in)/12. To match the film, take Q_in as the mean over its three inclined planes.

The edge a_r and the angle α follow by inverting the metric. The diagonal elements of the inverse are (p + r)/[(p − r)(p + 2r)] and the off-diagonal ones are −r/[(p − r)(p + 2r)]. The first is a_r² and the second is a_r² cos α, so

cos α = −r/(p + r).

Here Q_out = 11.30 nm⁻² and Q_in = 11.86 nm⁻², so r = −0.070 nm⁻² and p = 3.907 nm⁻². The cell has a_r = 0.5061 nm and α = 88.95°. Its {111} spacings are 0.2975 nm out of plane and 0.2904 nm inclined. The largest disagreement with the strained orthorhombic film is 0.10% of the spacing.

For a probe wavelength of 0.154 nm, the orthorhombic film has its inclined reflections at 2θ = 30.72°, 30.77° and 30.78°, and the rhombohedral cell has them at 30.76°. A coherent size of 10 nm broadens a 111 reflection by 0.81°. Peak centres can be located more finely than the peak width, but these three lie within about a fifteenth of it. An expanded out-of-plane spacing, even together with three nearly equal inclined ones, does not distinguish the two descriptions.

**What does distinguish them**

The {200} spacings contain the missing information, because Q(200) = 4G₁₁, Q(020) = 4G₂₂ and Q(002) = 4G₃₃. The strained orthorhombic film has

d(200), d(020), d(002) = 0.2596, 0.2485, 0.2511 nm,

whereas the matching rhombohedral cell has the single value 0.2530 nm. The largest disagreement is 2.6%, some twenty-five times that of the {111} set. In 2θ, three reflections at 34.51°, 36.10° and 35.71° stand against one at 35.44°.

It is the splitting that matters here, and not the average position. The fitted p is one twelfth of the sum of the four Q values. That sum is 4T, so p = T/3. The rhombohedral Q(200) = 4p is then equal to 4T/3, the mean of the three orthorhombic values. A poorly resolved {200} peak, judged by its mean Q, agrees with both cells. Its maximum can differ from the mean, because it is drawn toward the two orthorhombic reflections that lie closer together.

The tilts of the {111} poles are a second discriminator. The scalar product

q(111)·q(−111) = (b₁ + b₂ + b₃)·(−b₁ + b₂ + b₃) = −G₁₁ + G₂₂ + G₃₃ + 2G₂₃

contains the diagonal elements separately. The strained orthorhombic film has tilts of 68.97°, 72.47° and 71.58°, and the rhombohedral cell has three of 71.01°. Again the average is uninformative. The three inclined reciprocal vectors add up to q(111), so their projections on n add up to |q(111)| in either cell. Since their lengths are nearly equal, the mean cosine of the tilt is nearly the same. The individual tilts have to be resolved. Their range of 3.5° compares with a size broadening of 1.5° for a coherent size of 10 nm, to which any spread of grain orientation is added. If the three tilts are superposed as Gaussians of equal height with this width, the two larger ones, 0.9° apart, merge and the sum has two maxima. At 5 nm it has only one.

**When the distinction is blurred**

On a threefold substrate, the orthorhombic film can form three variants related by 120° rotations about n. Equal biaxial strain is unchanged by such a rotation, so the three variants have the same elastic energy. If they are equally populated, the pattern summed over them has threefold symmetry although no single variant has it. Each {200} azimuth then receives all three {200} spacings, with poles that coincide to within 2° in azimuth and in tilt.

In a radial profile summed over these small differences in direction, whether they are resolved depends on the coherent size L along the scattering vector. Represent each reflection by a Gaussian of equal height and of full width 0.886 × 2π/L in the scattering vector 2π/d. For the spacings above, the sum has a single maximum when L is below about 6.7 nm. At L = 5 nm that maximum is 1.52 times as wide as one reflection. Both numbers depend on the rough axes: for a, b, c = 0.524, 0.506, 0.507 nm they become 7.8 nm and 1.35. The excess width is a clue if the size broadening is known independently. A single broad {200} peak from a very thin film is not proof of a rhombohedral cell.

**A film locked to the substrate net**

The near-equality of the inclined spacings rests on equal in-plane strain. Equal strain is not equal stress: in the example the principal in-plane stresses are −6.7 and −5.4 GPa. Under an equal biaxial stress of −6.0 GPa the expansion is 1.26%, and the inclined spacings spread by 0.55%, about 22% of the difference between the out-of-plane and mean inclined spacings. Equal strain fails more strongly if the film is locked, row by row, to a threefold substrate net. The vectors a − b, b − c and c − a lie in the (111) plane, and locking forces them to equal lengths. The orthorhombic axes make them unequal at first, so the required strain depends on direction.

With the area of the net held at the same value as before, the locked film has an out-of-plane spacing of 0.2973 nm and inclined spacings of 0.2869, 0.2929 and 0.2914 nm. The spread of the inclined set rises from 0.17% to 2.0%. The {200} spacings become 0.2575, 0.2498 and 0.2517 nm, which are closer together than before but still split. A threefold net does not make the cell rhombohedral, because that also requires a + b + c to be parallel to n, and the elastic response need not provide it. The elastic energy is 28 meV per HfO₂, against 19 meV for equal biaxial strain.

In this case the three inclined spacings of a single variant would reveal the lower symmetry, if they were resolved. The size width at L = 10 nm is 2.6% of the scattering vector, wider than the 2.0% spread, so superposed variants could still blur it in a radial profile that is summed over the tilts.

**How much expansion stress can explain**

The out-of-plane strain is −0.815 times the in-plane strain. Compressions of 0.5%, 1.0% and 2.0% expand the spacing by 0.41%, 0.81% and 1.63%. The example with 1.5% requires a mean in-plane stress of −6.0 GPa. An expansion of 5% would require, by linear extrapolation, a compression of 5%/0.815 = 6.1% and a stress of about −25 GPa. That lies far outside the range where linear elasticity can be trusted, and biaxial compression is not a credible sole cause of so large an expansion. Such a result calls for another explanation, but the size of one spacing does not select the rhombohedral phase as that explanation.

For a real capacitor film, the axes and stiffnesses used here are rough typical values, while −6 GPa is a high stress. At a more moderate −1 GPa the same linear model gives an expansion of 1.22%/6.03 = 0.20%. A film under in-plane tension would show a contraction, so this mechanism requires evidence of compression. Real films may also break the assumptions of a single orientation and equal biaxial strain. The locked case shows that the second can move individual inclined spacings by about 1%, with little effect on the out-of-plane one.

The smaller omissions do not alter the argument. In 300 random trials with each stiffness varied by up to 10%, the expansion ranged from 1.12% to 1.36%, and the spread of the inclined spacings reached at most 12% of the difference between the out-of-plane and mean inclined spacings. These are sampled ranges, not strict bounds. The pressure in the film may change the stiffness by about 7%. A common factor in all constants cancels from the equation for g, but unequal changes do not. If every constant is moved up or down by the full 7%, in all combinations, the expansion spans 1.07% to 1.37%. For the full 10% it spans 1.00% to 1.43%, and the spread of the inclined spacings reaches 15% of the difference. Using the Green–Lagrange strain (FᵀF − I)/2 with the same constants lowers the expansion from 1.22% to 1.21%. With a rough piezoelectric coefficient of 5 pm/V, a field of 1 MV/cm adds a strain of about 0.05%. The angular dependence of the scattered intensity, taken in its powder form, shifts the apparent out-of-plane spacing by 0.11% at L = 5 nm. That is about a tenth of the expansion. The inclined reflections lie at nearly the same angle as one another, so for equal coherent size they shift almost alike, and the differences among their spacings are hardly affected.

An out-of-plane 111 spacing larger than the inclined ones is thus evidence that the nearly cubic cell is stretched along the film normal relative to the film plane. An expanded out-of-plane spacing alone could also come from a uniform increase in volume, or from another phase: unstressed monoclinic hafnia, with typical cell constants, has two {111} spacings near 0.314 nm and two near 0.283 nm. Evidence for a rhombohedral lattice requires unsplit {200} reflections and equal {111} tilts, measured where the coherent size and the variants could not hide a difference. Even then the spacings and tilts determine only the metric. The atomic arrangement, and with it the space group, must come from intensities. The full set of values is in the numerical output below.

Table of computed values

```
Rough input axes a b c: 0.523 0.500 0.505 nm
Rough stiffness 11 22 33 12 13 23 44 55 66: 410 410 390 160 120 130 95 100 140 GPa
In-plane strain: -1.50 %
Probe wavelength: 0.154 nm
Film normal n: 0.5620 0.5878 0.5820 (unit vector)
Relaxation vector g: 0.5865 0.6989 0.8278 %
Out-of-plane strain / in-plane strain: -0.815 
Unstrained d111, all four: 0.29390 nm
Strained out-of-plane d111: 0.29749 nm
Strained inclined d(-111) d(1-11) d(11-1): 0.29066 0.29025 0.29017 nm
Changes of the four spacings: 1.222 -1.104 -1.243 -1.269 %
Spread of inclined spacings: 0.167 %
Out-of-plane minus mean inclined: 2.457 %
Expansion of d111 at -0.5 % in-plane strain: 0.41 %
Expansion of d111 at -1.0 % in-plane strain: 0.81 %
Expansion of d111 at -2.0 % in-plane strain: 1.63 %
Matching rhombohedral edge: 0.50609 nm
Matching rhombohedral angle: 88.951 deg
Rhombohedral d111 out, inclined: 0.29749 0.29036 nm
Largest {111} mismatch: 0.103 %
Strained orthorhombic d200 d020 d002: 0.25962 0.24851 0.25114 nm
Rhombohedral d200: 0.25296 nm
Largest {200} mismatch: 2.57 %
2theta orthorhombic {111}, out then inclined: 30.001 30.724 30.768 30.777 deg
2theta rhombohedral {111}, out then inclined: 30.001 30.756 deg
2theta orthorhombic 200 020 002: 34.51 36.10 35.71 deg
2theta rhombohedral 200: 35.44 deg
{111} tilts, strained orthorhombic: 68.97 72.47 71.58 deg
{111} tilt, rhombohedral: 71.01 deg
Size width in 2theta of 111 at L = 10 nm: 0.81 deg
Size width in tilt of 111 at L = 10 nm: 1.51 deg
{200} sum has one maximum below L of about: 6.7 nm
{200} sum width / single-peak width at L = 5 nm: 1.52 
Stiffness varied 10 %: expansion min max: 1.12 1.36 %
Same: largest inclined spread / out-in difference: 0.118 
Mean in-plane stress: -6.03 GPa
Elastic energy per HfO2: 18.7 meV
Linear estimate: in-plane strain for 5 % expansion: -6.1 %
Linear estimate: stress for 5 % expansion: -24.7 GPa
Locked net: d111 out then inclined: 0.29730 0.28694 0.29286 0.29142 nm
Locked net: spread of inclined {111}: 2.04 %
Locked net: d200 d020 d002: 0.25749 0.24975 0.25174 nm
Locked net: elastic energy per HfO2: 28.0 meV
Rough pressure derivative of modulus: 4 
Neglected relative stiffness change: 7.1 %
Rough piezo coefficient: 5 pm/V
Assumed field: 1 MV/cm
Neglected piezoelectric strain size: 0.050 %
Neglected apparent d111 shift at L = 5 nm: 0.110 %
```
